## Appendix: Fractional corner charge from rotation invariants

### Statement and conventions

A two-dimensional crystal of spinless electrons has time-reversal symmetry $T$, an $n$-fold rotation $C_n$ about the cell centre ($C_n^n=1$), and $\nu$ filled bands below a gap. Here $e<0$ is the charge of one electron, and an ionic charge $-\nu e$ sits at each cell centre. $[P_p^{(m)}]$ is the number of filled states at momentum $P$ with $C_m$ eigenvalue $\exp[2\pi i(p-1)/m]$, minus that number at $\Gamma$. For zero bulk polarisation, modulo $e$,

$$Q_2=\tfrac e4\left(-[X_1^{(2)}]-[Y_1^{(2)}]+[M_1^{(2)}]\right),\qquad Q_3=\tfrac e3[K_2^{(3)}],$$
$$Q_4=\tfrac e4\left([X_1^{(2)}]+2[M_1^{(4)}]+3[M_2^{(4)}]\right),\qquad Q_6=\tfrac e4[M_1^{(2)}]+\tfrac e6[K_1^{(3)}].$$

The rotation $g$ is counterclockwise. The lattice vectors $\mathbf a_1,\mathbf a_2$ enclose 60° for $n=3,6$ and 90° for $n=4$. In components $(\mathbf k\cdot\mathbf a_1,\mathbf k\cdot\mathbf a_2)$, $X=(\pi,0)$, $Y=(0,\pi)$, $M=(\pi,\pi)$ for $n=2,4$; $M=(\pi,0)$ for $n=6$; $K=(2\pi/3,-2\pi/3)$, $K'=-K$. Let $\omega=\exp(2\pi i/3)$.

**From electron number to corner charge.** Take a $C_n$-symmetric flake of whole cells with a gap at its filling, including edges and corners. Its rotation centre is $\mathbf w=(\mathbf a_1+\mathbf a_2)/2$ for $n=2,4$, $\mathbf w=(\mathbf a_1+\mathbf a_2)/3$ for $n=3$, and $\mathbf w=0$ for $n=6$, modulo lattice vectors. The cells form orbits of $n$, apart from the central cell when $n=6$. If $N$ is the number of electrons, each of the $n$ sectors carries, modulo $e$,

$$Q_n=\frac en N\quad(n=2,3,4),\qquad Q_6=\frac e6(N-\nu).$$

By the surface-charge theorem, an insulating edge of an unpolarised crystal carries an integer multiple of $e$ per edge cell. Edge bands are taken to be filled so that this integer is zero. The sector charge then belongs to its corner; for a $C_2$ parallelogram it is the sum over two corners. It remains to find $N$ modulo $n$.

### Derivation 1: counting Wannier functions

Let the filled bands be spanned by localised Wannier functions that the rotations permute, and let the same hold in the flake. A rotation of the flake fixes the point $\mathbf w$ alone, so functions centred elsewhere form orbits of $n$. Hence $N\equiv N_{\mathbf w}$ modulo $n$, the number centred at $\mathbf w$. For $n=6$, $N-\nu$ is minus the number per cell centred away from the cell centre.

A Wannier function at $\mathbf r$ whose site is fixed by $g$ modulo lattice vectors, with local eigenvalue $\lambda$, forms the Bloch sum $\sum_{\mathbf R}e^{i\mathbf k\cdot\mathbf R}|\mathbf R+\mathbf r\rangle$. At a momentum fixed by $g$ the sum has eigenvalue

$$\lambda\,e^{i\mathbf k\cdot(\mathbf r-g\mathbf r)} .$$

For sites exchanged by the rotation, the same phases enter the permutation matrix. For example, the two edge midpoints of a $C_4$ cell with local $C_2$ eigenvalue $s=\pm1$ give $C_4^2=s$ at $\Gamma$ and $C_4^2=-s$ at $M$. $T$ pairs complex eigenvalues. Write $Q_n=eF/n$ for the stated formulas. The last column gives the required $N$, or $N-\nu$ for $n=6$.

| $n$ | centres | local eigenvalue | invariants, in the order of the formula | $F$ | required |
|---|---|---|---|---|---|
| 2 | $\mathbf w$ | $s$ | $-s,-s,0$ | $s$ | 1 |
| 2 | $\mathbf a_1/2$ | $s$ | $-s,0,-s$ | 0 | 0 |
| 2 | $\mathbf a_2/2$ | $s$ | $0,-s,-s$ | 0 | 0 |
| 3 | $\mathbf w$ | 1 | 1 | 1 | 1 |
| 3 | $\mathbf w$ | $\omega,\omega^*$ | $-1$ | $-1$ | 2 |
| 3 | $-\mathbf w$ | 1, or $\omega,\omega^*$ | 0 | 0 | 0 |
| 4 | $\mathbf w$ | 1 | $-1,-1,0$ | $-3$ | 1 |
| 4 | $\mathbf w$ | $-1$ | $-1,1,0$ | 1 | 1 |
| 4 | $\mathbf w$ | $i,-i$ | $2,0,0$ | 2 | 2 |
| 4 | $\mathbf a_1/2,\mathbf a_2/2$ | $s$ | $-s,-s,s$ | 0 | 0 |
| 6 | $\pm(\mathbf a_1+\mathbf a_2)/3$ | 1 | $0,-2$ | $-2$ | $-2$ |
| 6 | $\pm(\mathbf a_1+\mathbf a_2)/3$ | $\omega,\omega^*$ | $0,2$ | 2 | $-4$ |
| 6 | three midpoints | $s$ | $-2s,0$ | $-3s$ | $-3$ |

Functions at the cell centre contribute zero to all invariants, and those at general positions are sums of the listed cases. The last two columns agree modulo $n$ in every row. Both are additive, which proves the formulas.

For $n=3$ the dipole per cell is $e(N_{\mathbf w}+2N_{-\mathbf w})(\mathbf a_1+\mathbf a_2)/3$. It vanishes modulo $e$ times a lattice vector when $N_{\mathbf w}\equiv N_{-\mathbf w}$, that is, $[K_2^{(3)}]\equiv[K_3^{(3)}]$ modulo 3.

### Derivation 2: rotation traces of the projector

This route uses no Wannier functions. Let $P_f$ project on the filled states of the flake, and let $C$ be the rotation about $\mathbf w$. The number of filled states with eigenvalue 1 is the integer $\frac1n\sum_{m=0}^{n-1}\mathrm{Tr}(C^mP_f)$. The $m=0$ term is $N/n$, so

$$N\equiv-\sum_{m=1}^{n-1}t_m\pmod n,\qquad t_m=\mathrm{Tr}(C^mP_f).$$

Because of the gap, $P_f$ decays exponentially with distance. A contribution to $t_m$ connects a point with its rotated image, so it comes from the neighbourhood of $\mathbf w$. For a large flake $P_f$ may there be replaced by the bulk projector, whose Bloch form is $P(\mathbf k)$.

Let the rotation about the cell centre take the orbitals of cell $\mathbf R$ to those of cell $g\mathbf R$ through a matrix $U$. With $\mathbf d_m=\mathbf w-g^m\mathbf w$, the trace is a sum over $\mathbf R$ of the Brillouin-zone average of $e^{i\mathbf k\cdot[(1-g^m)\mathbf R-\mathbf d_m]}\,\mathrm{tr}[U^mP(\mathbf k)]$. The vectors $(1-g^m)\mathbf R$ form a sublattice of index $|\det(1-g^m)|=4\sin^2(\pi m/n)$. Poisson summation leaves the momenta fixed by $g^m$:

$$t_m=\frac{1}{4\sin^2(\pi m/n)}\sum_{g^m\mathbf k\equiv\mathbf k}e^{-i\mathbf k\cdot\mathbf d_m}\chi_{\mathbf k}(m),\qquad \chi_{\mathbf k}(m)=\mathrm{tr}[U^mP(\mathbf k)].$$

**$n=2$.** $t_1=\frac14(\chi_\Gamma-\chi_X-\chi_Y+\chi_M)=\frac12(-[X_1^{(2)}]-[Y_1^{(2)}]+[M_1^{(2)}])$. As $t_1$ is an integer, $-t_1\equiv t_1$ modulo 2, which gives $Q_2$.

**$n=3$.** Here $\mathbf d_1=\mathbf a_1$, and $T$ makes $\chi_{K'}=\chi_K^*$. Thus $t_1=t_2=\frac13[\chi_\Gamma+2\,\mathrm{Re}(\omega^*\chi_K)]=[K_2^{(3)}]$, and $N\equiv-2[K_2^{(3)}]\equiv[K_2^{(3)}]$ modulo 3.

**$n=4$.** The phase at $M$ is $-1$ for $m=1,3$; for $m=2$ it is $-1$ at $X,Y$ and $+1$ at $M$. $T$ equates the numbers of eigenvalues $i$ and $-i$ at $\Gamma$ and at $M$. Then
$$t_1+t_3=-2[M_1^{(4)}]-2[M_2^{(4)}],\qquad t_2=-[X_1^{(2)}]-[M_2^{(4)}],$$
so $N\equiv[X_1^{(2)}]+2[M_1^{(4)}]+3[M_2^{(4)}]$ modulo 4.

**$n=6$.** All phases are 1. The fixed momenta are $\Gamma$ for $m=1,5$; $\Gamma,K,K'$ for $m=2,4$; and $\Gamma$ with three $M$ points for $m=3$. $C_2T$ pairs $\omega$ with $\omega^*$ at $K$, so $[K_1^{(3)}]$ is even. With $\Gamma_1$ the number of $C_6$ eigenvalues 1 at $\Gamma$,
$$\nu+\sum_{m=1}^5t_m=6\Gamma_1+2[K_1^{(3)}]+\tfrac32[M_1^{(2)}].$$
The left side is an integer, so $[M_1^{(2)}]$ is even too. Hence $N-\nu\equiv[K_1^{(3)}]+\frac32[M_1^{(2)}]$ modulo 6, which gives $Q_6$.

### The breathing kagome triangle

Let each cell be an upward triangle of three sites with hopping $-u$ inside it and $-v$ on the downward triangles between cells, $v>u>0$. With $\phi=(1,e^{i\mathbf k\cdot\mathbf a_1},e^{i\mathbf k\cdot\mathbf a_2})$ and $S=\sum_j\phi_j$, the two lower bands are separated by $\sqrt{9(v-u)^2+4uv|S|^2}>0$. Fill the lowest band. Its $C_3$ eigenvalue is 1 at $\Gamma$ and $\omega^*$ at $K$, so $[K_2^{(3)}]=0$ but $[K_3^{(3)}]=1$. The layer is polarised, and $Q_3$ does not apply.

Now add an uncoupled second layer, the first one rotated by 180° about the cell centre. It has eigenvalue $\omega$ at $K$. The bilayer has $[K_2^{(3)}]=[K_3^{(3)}]=1$, zero polarisation and $Q_3=e/3$.

A triangle with $L\ge2$ cells per side confirms this. At $u=0$ layer 1 splits into $(L-1)(L-2)/2$ trimers, $3(L-1)$ dimers and 3 single sites; layer 2 splits into $L(L-1)/2$ trimers and $3L$ single sites. The lowest trimer and dimer levels are $-2v$ and $-v$, and single sites lie at 0. With the Fermi level at $-v/2$, the net charges are

$$\text{layer 1: }(L-2)e,\qquad \text{layer 2: }-Le,\qquad\text{bilayer: }-2e .$$

Per edge cell the layers carry $e/3$ and $-e/3$, which cancel. Each corner of the bilayer keeps $-2e/3\equiv e/3$.

For an assumed ratio $u/v=$ 0.1 and $L=$ 4, diagonalisation gives 12 filled states in layer 1, between whose highest filled and lowest empty levels, −0.907 and −8.90 × 10⁻⁵ in units of $v$, the Fermi level lies. Layer 2 has 6 filled states, with corresponding levels −1.95 and −0.110. The total charge is again $-2e$.

### What each route assumes

Both routes assume spinless electrons, $T$ and $C_n$ symmetry, ions at the cell centres, a flake gapped at its filling, and zero polarisation with neutral edges. The last premise places the sector charge at the corner; it does not enter the count of $N$.

- **Derivation 1** also assumes symmetric, localised Wannier functions for the filled states of crystal and flake.
- **Derivation 2** replaces that premise by exponential decay of the projector, a flake large enough for the bulk projector to hold near its centre, and orbitals grouped into cells that the rotation maps as wholes.